# Cubic growth of the axial polarizability in an uncoupled fluctuating-charge chain: test program

```python
"""
Result under test: a chain of N atoms (spacing a, on-site hardness eta), with
site energy chi*q + eta*q^2/2, fixed total charge, free charge flow and no
intersite Coulomb term, has the axial polarizability
    alpha = a^2 N (N^2 - 1) / (12 eta).
Symbols: q net site charge (e), x site position (nm), F field (V/nm),
eta hardness (eV/e^2), alpha in e nm^2/V, t hopping energy (eV).
The program also sizes effects that this model leaves out.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
KB = const.k / const.e                                    # eV/K


def alpha_formula(n, a, eta):
    return a**2 * n * (n**2 - 1) / (12 * eta)


def positions(n, a):
    return a * np.arange(1, n + 1)


def charge_response(x, hardness, groups):
    """dq/dF at the energy minimum, each group keeping its total charge."""
    n, g = len(x), len(groups)
    matrix = np.zeros((n + g, n + g))
    matrix[:n, :n] = hardness
    for row, members in enumerate(groups):
        matrix[n + row, members] = 1.0
        matrix[members, n + row] = 1.0
    return np.linalg.solve(matrix, np.concatenate([x, np.zeros(g)]))[:n]


def minimize_energy(x, chi, eta, field, total_charge):
    """Direct minimization; variables are charges moved across each bond."""
    n = len(x)
    transfer = np.zeros((n, n - 1))
    for j in range(n - 1):
        transfer[j, j] = -1.0
        transfer[j + 1, j] = 1.0
    start = np.zeros(n)
    start[0] = total_charge

    def energy(f):
        q = start + transfer @ f
        return np.sum(chi * q + 0.5 * eta * q**2 - field * x * q)

    def gradient(f):
        q = start + transfer @ f
        return transfer.T @ (chi + eta * q - field * x)

    res = minimize(energy, np.zeros(n - 1), jac=gradient, method="BFGS",
                   options={"gtol": 1e-9, "maxiter": 2000})
    return res.fun, x @ (start + transfer @ res.x)


def ohno_alpha(n, a, eta):
    """Polarizability with Ohno intersite repulsion, equal to eta at r = 0."""
    x = positions(n, a)
    r = x[:, None] - x[None, :]
    hardness = COULOMB / np.sqrt(r**2 + (COULOMB / eta)**2)
    return x @ charge_response(x, hardness, [np.arange(n)])


def band_levels(n, a, t_strong, t_weak, field):
    """Half-filled tight-binding chain; electrons have charge -1."""
    x = positions(n, a)
    x = x - x.mean()
    hop = np.where(np.arange(n - 1) % 2 == 0, t_strong, t_weak)
    h = np.diag(field * x) - np.diag(hop, 1) - np.diag(hop, -1)
    levels, orbitals = np.linalg.eigh(h)
    return x, levels, orbitals


def band_alpha(n, a, t_strong, t_weak):
    """Sum over occupied-empty pairs, two spins."""
    x, e, c = band_levels(n, a, t_strong, t_weak, 0.0)
    m = n // 2
    moments = c[:, :m].T @ (x[:, None] * c[:, m:])
    return 4 * np.sum(moments**2 / (e[None, m:] - e[:m, None]))


def band_dipole(n, a, t_strong, t_weak, field):
    x, _, c = band_levels(n, a, t_strong, t_weak, field)
    return -2 * np.sum(x[:, None] * c[:, :n // 2]**2)


# ---- inputs: rough typical values for a polyene carbon backbone ----
N, a, eta = 20, 0.12, 10.0
field_MV_cm, temperature = 1.0, 300.0
F = field_MV_cm * 1e8 * 1e-9                              # V/nm
t_strong, t_weak = 2.95, 2.05
t_mean = (t_strong + t_weak) / 2
site_volume = 1.0                                         # cubic angstrom


def volume(alpha):
    return alpha * COULOMB * 1e3                          # cubic angstrom


# ---- the sum over squared positions, symbolically ----
i, n_sym = sp.symbols("i n", positive=True, integer=True)
square_sum = sp.summation(sp.expand((i - (n_sym + 1) / 2)**2), (i, 1, n_sym))
assert sp.simplify(square_sum - n_sym * (n_sym**2 - 1) / 12) == 0

# ---- direct minimization, unequal chi, charged chain ----
rng = np.random.default_rng(4)
worst_dipole = worst_energy = 0.0
for n in (2, 3, 6, 11):
    chi = rng.normal(0.0, 1.0, n)
    x = positions(n, a)
    runs = [minimize_energy(x, chi, eta, f, 0.3) for f in (-1.0, 0.0, 1.0)]
    from_dipole = (runs[2][1] - runs[0][1]) / 2
    from_energy = -(runs[2][0] - 2 * runs[1][0] + runs[0][0])
    ref = alpha_formula(n, a, eta)
    worst_dipole = max(worst_dipole, abs(from_dipole / ref - 1))
    worst_energy = max(worst_energy, abs(from_energy / ref - 1))
assert worst_dipole < 1e-5 and worst_energy < 1e-5

# ---- example chain: charges, bond flows, origin, neutral blocks ----
x = positions(N, a)
on_site = eta * np.eye(N)
whole = [np.arange(N)]
dq = charge_response(x, on_site, whole)
alpha = x @ dq
assert np.isclose(alpha, alpha_formula(N, a, eta), rtol=1e-10)
bond = np.arange(1, N)
flow = np.array([dq[j:].sum() for j in bond])
assert np.allclose(flow, a * bond * (N - bond) / (2 * eta), rtol=1e-9)
assert np.isclose(a * flow.sum(), alpha, rtol=1e-10)

shift = 1.0
alpha_shifted = (x + shift) @ charge_response(x + shift, on_site, whole)
assert np.isclose(alpha_shifted, alpha, rtol=1e-9)
centred = x - x.mean()
free_centred = centred @ np.linalg.solve(on_site, centred)
free_shifted = (centred + shift) @ np.linalg.solve(on_site, centred + shift)
assert np.isclose(free_centred, alpha, rtol=1e-9)
assert free_shifted > 1.5 * free_centred

block = 5


def block_alpha(n):
    xs = positions(n, a)
    parts = [np.arange(s, s + block) for s in range(0, n, block)]
    return xs @ charge_response(xs, eta * np.eye(n), parts)


alpha_blocks = block_alpha(N)
assert np.isclose(alpha_blocks, N / block * alpha_formula(block, a, eta))
assert np.isclose(block_alpha(2 * N), 2 * alpha_blocks)
x2 = positions(2 * N, a)
alpha_double = x2 @ charge_response(x2, eta * np.eye(2 * N),
                                    [np.arange(2 * N)])

# ---- intersite Coulomb coupling ----
alpha_ohno = ohno_alpha(N, a, eta)
assert ohno_alpha(2, a, eta) > alpha_formula(2, a, eta)
assert alpha_ohno < alpha
crossover = next(n for n in range(2, 60)
                 if ohno_alpha(n, a, eta) < alpha_formula(n, a, eta))
long_ohno = {n: ohno_alpha(n, a, eta) for n in (400, 800)}
eff = {n: eta * alpha_formula(n, a, eta) / v for n, v in long_ohno.items()}
growth = eff[800] - eff[400]
growth_log = 2 * COULOMB / a * np.log(2)
assert abs(growth / growth_log - 1) < 0.03     # finite-length corrections
exponent_ohno = np.log2(long_ohno[800] / long_ohno[400])
assert 2.5 < exponent_ohno < 3.0

# ---- band chains: uniform (gapless) and alternating (gapped) ----
step = 1e-3
finite_field = (band_dipole(N, a, t_strong, t_weak, step)
                - band_dipole(N, a, t_strong, t_weak, -step)) / (2 * step)
alpha_gap = band_alpha(N, a, t_strong, t_weak)
assert np.isclose(finite_field, alpha_gap, rtol=1e-4)
uniform_ratio = (band_alpha(400, a, t_mean, t_mean)
                 / alpha_formula(400, a, np.pi * t_mean))
assert abs(uniform_ratio - 1) < 0.02           # end corrections of order 1/N
g100, g200, g400 = (band_alpha(n, a, t_strong, t_weak)
                    for n in (100, 200, 400))
slope_1, slope_2 = (g200 - g100) / 100, (g400 - g200) / 200
assert abs(slope_2 / slope_1 - 1) < 0.01

# ---- working field and temperature ----
_, levels_0, _ = band_levels(N, a, t_strong, t_weak, 0.0)
_, levels_F, _ = band_levels(N, a, t_strong, t_weak, F)
gap_0 = levels_0[N // 2] - levels_0[N // 2 - 1]
gap_F = levels_F[N // 2] - levels_F[N // 2 - 1]
_, levels_long, _ = band_levels(400, a, t_strong, t_weak, 0.0)
gap_long = levels_long[200] - levels_long[199]
assert abs(gap_long / (2 * (t_strong - t_weak)) - 1) < 0.01
nonlinear = band_dipole(N, a, t_strong, t_weak, F) / (alpha_gap * F) - 1
drop = F * a * (N - 1)
assert drop < gap_0
field_energy = 0.5 * alpha * F**2
kT = KB * temperature

print(f"Atoms N: {N}; spacing a: {a:.2f} nm; hardness eta: {eta:.1f} eV")
print(f"Field: {field_MV_cm:.1f} MV/cm = {F:.2f} V/nm; T: {temperature:.0f} K")
print(f"e^2/(4 pi eps0): {COULOMB:.4f} eV nm")
print(f"Sum of squared site offsets / a^2: {np.sum(centred**2) / a**2:.1f}")
print(f"alpha, uncoupled chain: {alpha:.4f} e nm^2/V")
print(f"  as polarizability volume: {volume(alpha):.1f} A^3")
print(f"  in SI: {alpha * const.e * 1e-18:.3e} C m^2/V")
print(f"alpha(2N)/alpha(N): {alpha_double / alpha:.4f}")
print(f"End-atom charge: {dq[-1] * F:.5f} e")
print(f"Charge moved across middle bond: {flow[N // 2 - 1] * F:.5f} e")
print(f"Induced dipole: {alpha * F:.5f} e nm")
print(f"Field energy alpha F^2/2: {field_energy * 1e3:.3f} meV")
print(f"Neutral blocks of {block} atoms: {volume(alpha_blocks):.1f} A^3")
print(f"No charge constraint, origin at centre: {volume(free_centred):.1f} A^3")
print(f"No charge constraint, origin moved {shift:.0f} nm: "
      f"{volume(free_shifted):.1f} A^3")
print(f"Largest relative error, minimized dipole: {worst_dipole:.1e}")
print(f"Largest relative error, minimized energy: {worst_energy:.1e}")
print("Polarizability volumes in A^3: N, uncoupled, Ohno-coupled, gapped band")
for n in (2, 4, 10, 20, 40, 80):
    print(f"  {n:3d} {volume(alpha_formula(n, a, eta)):11.2f}"
          f" {volume(ohno_alpha(n, a, eta)):11.2f}"
          f" {volume(band_alpha(n, a, t_strong, t_weak)):11.2f}")
print(f"Ohno-coupled / uncoupled at N={N}: {alpha_ohno / alpha:.3f}")
print(f"First N where coupling lowers alpha: {crossover}")
print(f"Effective hardness at N=400, 800: {eff[400]:.2f}, {eff[800]:.2f} eV")
print(f"  growth: {growth:.3f} eV; logarithmic law: {growth_log:.3f} eV")
print(f"Coupled growth exponent, N=400 to 800: {exponent_ohno:.3f}")
print(f"Hoppings: {t_strong:.2f}, {t_weak:.2f} eV; mean t: {t_mean:.2f} eV")
print(f"Uniform band chain: pi t = {np.pi * t_mean:.3f} eV")
print(f"  alpha / formula with eta = pi t, N=400: {uniform_ratio:.4f}")
print(f"Gapped band / uncoupled at N={N}: {alpha_gap / alpha:.3f}")
print(f"Gapped band, added volume per atom, N=100 to 200: "
      f"{volume(slope_1):.3f} A^3")
print(f"Gapped band, added volume per atom, N=200 to 400: "
      f"{volume(slope_2):.3f} A^3")
print(f"Band gap at N=400: {gap_long:.3f} eV")
print(f"Band gap at N={N}, zero field: {gap_0:.3f} eV")
print(f"Band gap at N={N}, working field: {gap_F:.3f} eV")
print(f"Voltage along chain: {drop:.3f} V")
print(f"Chain length where voltage equals long-chain gap: "
      f"{gap_long / F:.1f} nm")
print(f"Nonlinear part of band dipole at working field: "
      f"{100 * nonlinear:.3f} %")
print(f"kT: {kT * 1e3:.2f} meV; gap/kT at N={N}: {gap_0 / kT:.1f}")
print(f"Field energy / kT: {field_energy / kT:.3f}")
print(f"On-site sum, dipoles not interacting, {site_volume:.0f} A^3 per atom: "
      f"{N * site_volume:.0f} A^3, "
      f"{100 * N * site_volume / volume(alpha):.2f} % of uncoupled")
print("PASS")
```

It prints:

```
Atoms N: 20; spacing a: 0.12 nm; hardness eta: 10.0 eV
Field: 1.0 MV/cm = 0.10 V/nm; T: 300 K
e^2/(4 pi eps0): 1.4400 eV nm
Sum of squared site offsets / a^2: 665.0
alpha, uncoupled chain: 0.9576 e nm^2/V
  as polarizability volume: 1378.9 A^3
  in SI: 1.534e-37 C m^2/V
alpha(2N)/alpha(N): 8.0150
End-atom charge: 0.01140 e
Charge moved across middle bond: 0.06000 e
Induced dipole: 0.09576 e nm
Field energy alpha F^2/2: 4.788 meV
Neutral blocks of 5 atoms: 82.9 A^3
No charge constraint, origin at centre: 1378.9 A^3
No charge constraint, origin moved 1 nm: 4258.8 A^3
Largest relative error, minimized dipole: 1.8e-09
Largest relative error, minimized energy: 7.5e-14
Polarizability volumes in A^3: N, uncoupled, Ohno-coupled, gapped band
    2        1.04        4.47        3.51
    4       10.37       15.20       13.85
   10      171.07      100.37       74.17
   20     1378.91      485.18      207.86
   40    11052.02     2609.21      486.18
   80    88457.60    15254.85     1043.43
Ohno-coupled / uncoupled at N=20: 0.352
First N where coupling lowers alpha: 6
Effective hardness at N=400, 800: 96.99, 114.08 eV
  growth: 17.085 eV; logarithmic law: 16.635 eV
Coupled growth exponent, N=400 to 800: 2.766
Hoppings: 2.95, 2.05 eV; mean t: 2.50 eV
Uniform band chain: pi t = 7.854 eV
  alpha / formula with eta = pi t, N=400: 1.0075
Gapped band / uncoupled at N=20: 0.151
Gapped band, added volume per atom, N=100 to 200: 13.931 A^3
Gapped band, added volume per atom, N=200 to 400: 13.931 A^3
Band gap at N=400: 1.802 eV
Band gap at N=20, zero field: 2.158 eV
Band gap at N=20, working field: 2.146 eV
Voltage along chain: 0.228 V
Chain length where voltage equals long-chain gap: 18.0 nm
Nonlinear part of band dipole at working field: 0.050 %
kT: 25.85 meV; gap/kT at N=20: 83.5
Field energy / kT: 0.185
On-site sum, dipoles not interacting, 1 A^3 per atom: 20 A^3, 1.45 % of uncoupled
PASS
```
